# Group-Delay Dispersion of a Linearly Chirped Silicon Bragg Grating: test program

```python
"""Group-delay dispersion of a linearly chirped silicon Bragg grating.

Result under test: |D| = 2 n_g L / (c * chirp)
  D     : d(group delay)/d(wavelength) of the reflected light
  n_g   : group index;  L : grating length
  chirp : difference of local Bragg wavelength between the two ends
The check adds up Fresnel reflections from every layer of the grating and
takes the group delay from the phase of the reflection coefficient.
Time dependence exp(-i omega t); mostly SI units inside, engineering units printed.
"""
import numpy as np
from scipy.constants import c, pi
from scipy.optimize import brentq

NM, PS = 1e-9, 1e-12
CENTRE = 1550 * NM
PHASE_INDEX = 2.4
CONTRAST = 0.003          # peak-to-peak effective-index step
RAMP = 0.1                # smoothed fraction of the length at each end


def index(lam, ng):
    """Phase index linear in wavelength: the group index is ng everywhere."""
    return PHASE_INDEX + (PHASE_INDEX - ng) * (lam - CENTRE) / CENTRE


def strength_profile(z, length, ramp):
    if ramp == 0:
        return 1.0
    edge = min(z, length - z) / (ramp * length)
    return np.sin(0.5 * pi * min(1.0, max(0.0, edge))) ** 2


def local_bragg(z, length, chirp, error):
    return (CENTRE + chirp * (z / length - 0.5)
            + error * np.sin(4 * pi * z / length))


def simulate(length, chirp, ng, ramp=RAMP, loss_db_cm=0.0, error=0.0):
    """Return wavelengths, group delays, reflectivities, number of periods."""
    layers, z = [], 0.0
    while z < length:
        bragg = local_bragg(z, length, chirp, error)
        period = bragg / (2 * index(bragg, ng))
        step = 0.5 * CONTRAST * strength_profile(z, length, ramp)
        layers.append((0.5 * period, step))
        layers.append((0.5 * period, -step))
        z += period
    lam = CENTRE + abs(chirp) * np.linspace(-0.3, 0.3, 121)
    omega_mid, d_omega = 2 * pi * c / lam, 1e8
    omega = np.concatenate([omega_mid - d_omega / 2, omega_mid + d_omega / 2])
    n = index(2 * pi * c / omega, ng)
    alpha = loss_db_cm * 100 * np.log(10) / 10
    round_trip = 2j * omega / c * n - alpha
    per_index = 2j * omega / c
    two_n = 2 * n
    r = np.zeros(len(omega), dtype=complex)
    behind = 0.0
    for thickness, offset in reversed(layers):
        rho = (offset - behind) / (two_n + (offset + behind))
        r = (rho + r) / (1 + rho * r)
        r = r * np.exp((round_trip + per_index * offset) * thickness)
        behind = offset
    rho = -behind / (two_n + behind)
    r = (rho + r) / (1 + rho * r)
    low, high = r[:len(lam)], r[len(lam):]
    delay = np.angle(high * np.conj(low)) / d_omega
    return lam, delay, np.abs(low) ** 2, len(layers) // 2


def turning_delay(lam, length, chirp, ng, kappa, error=0.0):
    """Delay integral up to the turning point, short end at the input.

    The substitution z = z_turn (1 - s^2) removes the end singularity.
    Turning points must lie before the ramp at the far end.
    """
    grid = np.linspace(0, length, 20001)
    grid_bragg = local_bragg(grid, length, chirp, error)
    count = 2000
    s = (np.arange(count) + 0.5) / count
    result = []
    for x in lam:
        grid_detuning = 2 * pi * ng * (1 / x - 1 / grid_bragg)
        z_turn = np.interp(-kappa, grid_detuning, grid)
        z = z_turn * (1 - s ** 2)
        detuning = 2 * pi * ng * (1 / x - 1 / local_bragg(z, length, chirp, error))
        ramp = np.sin(0.5 * pi * np.clip(z / (RAMP * length), 0, 1)) ** 2
        weight = np.abs(detuning) / np.sqrt(detuning ** 2 - (kappa * ramp) ** 2)
        result.append(2 * ng / c * np.mean(weight * 2 * s * z_turn))
    return np.array(result)


def slope(x, y):
    return np.polyfit(x - x.mean(), y, 1)[0]


def ripple(x, y):
    return np.std(y - np.polyval(np.polyfit(x - x.mean(), y, 1), x - x.mean()))


def rms(y):
    return np.sqrt(np.mean(y ** 2))


def formula(length, chirp, ng):
    return 2 * ng * length / (c * chirp)


PSNM = PS / NM
L, CHIRP, NG = 0.01, 10 * NM, 4.0
D = formula(L, CHIRP, NG)
gdd = -D * CENTRE ** 2 / (2 * pi * c)

# main grating, and the same grating turned round
lam, delay, refl, periods = simulate(L, CHIRP, NG)
D_sim = slope(lam, delay)
gdd_sim = slope(2 * pi * c / lam, delay)
D_half = slope(lam[::2], delay[::2])
D_rev = slope(*simulate(L, -CHIRP, NG)[:2])
assert abs(D_sim / D - 1) < 0.01
assert abs(D_rev / D + 1) < 0.01
assert abs(gdd_sim / gdd - 1) < 0.01
assert abs(D_half / D_sim - 1) < 0.003

# different group index, length and chirp
L2, CHIRP2, NG2 = 0.012, 16 * NM, 3.0
D2 = formula(L2, CHIRP2, NG2)
D2_sim = slope(*simulate(L2, CHIRP2, NG2)[:2])
assert abs(D2_sim / D2 - 1) < 0.01

# turning-point delay and transmission through the chirped stop band
kappa = 2 * CONTRAST / CENTRE
detuning_slope = 2 * pi * NG * CHIRP / (CENTRE ** 2 * L)
w = kappa / detuning_slope
z_bragg = L * (lam - CENTRE + CHIRP / 2) / CHIRP
delay_turn = turning_delay(lam, L, CHIRP, NG, kappa)
turn_rms = rms(delay - delay_turn)
assert turn_rms < 0.5 * PS
trans_formula = np.exp(-pi * kappa ** 2 / detuning_slope)
trans_sim = np.mean(1 - refl[50:71])
assert abs(trans_sim / trans_formula - 1) < 0.05

# abrupt ends cause delay ripple
lam_u, delay_u, _, _ = simulate(L, CHIRP, NG, ramp=0)
ripple_smooth, ripple_abrupt = ripple(lam, delay), ripple(lam_u, delay_u)
assert ripple_abrupt > 3 * ripple_smooth

# propagation loss tilts the reflected spectrum
LOSS = 2.0
lam_l, delay_l, refl_l, _ = simulate(L, CHIRP, NG, loss_db_cm=LOSS)
tilt_sim = slope(lam_l, 10 * np.log10(refl_l)) * NM
tilt = -2 * LOSS * (L * 100) / (CHIRP / NM)
assert abs(tilt_sim / tilt - 1) < 0.03
assert abs(slope(lam_l, delay_l) / D - 1) < 0.01

# slow error of the local Bragg wavelength: layer sum against the delay
# integral, and against the simpler picture of one reflection point
ERROR = 0.1 * NM
shift_sim = simulate(L, CHIRP, NG, error=ERROR)[1] - delay
delay_turn_e = turning_delay(lam, L, CHIRP, NG, kappa, ERROR)
shift_turn = delay_turn_e - delay_turn
z_grid = np.linspace(0, L, 20001)
z_hit = np.interp(lam, local_bragg(z_grid, L, CHIRP, ERROR), z_grid)
shift_ray = 2 * NG * (z_hit - z_bragg) / c
assert abs(rms(shift_sim) / rms(shift_turn) - 1) < 0.05
assert np.corrcoef(shift_turn, shift_sim)[0, 1] > 0.98
assert np.corrcoef(shift_ray, shift_sim)[0, 1] > 0.95
# with weak coupling the turning distance shrinks and the two pictures agree
shift_weak = (turning_delay(lam, L, CHIRP, NG, kappa / 10, ERROR)
              - turning_delay(lam, L, CHIRP, NG, kappa / 10))
assert abs(rms(shift_weak) / rms(shift_ray) - 1) < 0.02
D_local = np.gradient(delay_turn_e, lam)

# period needed for the chirp, and the effect of a period linear in position
def period_at(x):
    return x / (2 * index(x, NG))


short, long_ = CENTRE - CHIRP / 2, CENTRE + CHIRP / 2
period_change = period_at(long_) - period_at(short)
period_formula = NG * CHIRP / (2 * PHASE_INDEX ** 2)
assert abs(period_change / period_formula - 1) < 1e-3
h = 0.01 * NM
D_edges = [2 * NG * L / c * (period_at(x + h) - period_at(x - h))
           / (2 * h) / period_change for x in (short, long_)]

# heating by one kelvin: solve the Bragg condition again
DN_DT = 2e-4
fixed_period = period_at(CENTRE)
hot = brentq(lambda x: x - 2 * (index(x, NG) + DN_DT) * fixed_period,
             CENTRE - NM, CENTRE + NM, xtol=1e-18)
thermal = CENTRE * DN_DT / NG
assert abs((hot - CENTRE) / thermal - 1) < 1e-3

# rough sizes of waveguide dispersion and two-photon absorption
D_WG = 2000.0                                   # ps/(nm km), magnitude
extra_D = D_WG * 2 * L / 1000                   # ps/nm
POWER_W, AREA_CM2, TPA_CM_W = 1e-3, 1e-9, 0.5e-9
tpa_db = 10 / np.log(10) * TPA_CM_W * POWER_W / AREA_CM2

print(f"Grating length: {L*100:.1f} cm")
print(f"Chirp bandwidth: {CHIRP/NM:.1f} nm")
print(f"Group index: {NG:.1f}; phase index: {PHASE_INDEX:.1f}")
print(f"Centre wavelength: {CENTRE/NM:.0f} nm")
print(f"Index contrast, peak to peak: {CONTRAST:.4f}")
print(f"End ramp length: {RAMP*L*1e3:.1f} mm")
print(f"Total delay span 2 n_g L/c: {2*NG*L/c/PS:.1f} ps")
print(f"D from formula: {D/PSNM:.2f} ps/nm")
print(f"dtau/domega from formula: {gdd/PS**2:.2f} ps^2")
print(f"D if phase index were used: {formula(L,CHIRP,PHASE_INDEX)/PSNM:.2f} ps/nm")
print(f"Number of periods simulated: {periods}")
print(f"D from layer sum: {D_sim/PSNM:.2f} ps/nm")
print(f"Fit window: {lam[0]/NM:.1f} to {lam[-1]/NM:.1f} nm")
print(f"Shift of D with half the samples: {(D_half-D_sim)/PSNM:.4f} ps/nm")
print(f"D from layer sum, reversed grating: {D_rev/PSNM:.2f} ps/nm")
print(f"dtau/domega from layer sum: {gdd_sim/PS**2:.2f} ps^2")
print(f"Second grating: n_g {NG2:.1f}, {L2*100:.1f} cm, {CHIRP2/NM:.0f} nm")
print(f"Second grating D, formula: {D2/PSNM:.2f} ps/nm")
print(f"Second grating D, layer sum: {D2_sim/PSNM:.2f} ps/nm")
print(f"Period at short end: {period_at(short)/NM:.2f} nm")
print(f"Period at long end: {period_at(long_)/NM:.2f} nm")
print(f"Period change, exact: {period_change/NM:.3f} nm")
print(f"Period change, n_g*chirp/(2n^2): {period_formula/NM:.3f} nm")
print(f"Period change, naive chirp/(2n): {CHIRP/(2*PHASE_INDEX)/NM:.3f} nm")
print(f"Coupling coefficient kappa: {kappa/100:.1f} /cm")
print(f"Detuning slope: {detuning_slope/1e4:.0f} /cm^2")
print(f"Turning point before Bragg point, w: {w*1e3:.3f} mm")
print(f"D from turning-point delay: {slope(lam,delay_turn)/PSNM:.2f} ps/nm")
print(f"Layer sum minus turning-point delay, rms: {turn_rms/PS:.3f} ps")
print(f"Transmitted fraction, formula: {100*trans_formula:.2f} %")
print(f"Transmitted fraction, layer sum: {100*trans_sim:.2f} %")
print(f"Delay ripple, smoothed ends, rms: {ripple_smooth/PS:.2f} ps")
print(f"Delay ripple, abrupt ends, rms: {ripple_abrupt/PS:.2f} ps")
print(f"Waveguide loss (rough): {LOSS:.1f} dB/cm")
print(f"Spectral tilt from loss, formula: {tilt:.3f} dB/nm")
print(f"Spectral tilt from loss, layer sum: {tilt_sim:.3f} dB/nm")
print(f"Bragg error amplitude: {ERROR/NM:.2f} nm, period {L/2*1e3:.1f} mm")
print(f"Delay error rms, reflection-point picture: {rms(shift_ray)/PS:.2f} ps")
print(f"Delay error rms, turning-point integral: {rms(shift_turn)/PS:.2f} ps")
print(f"Delay error rms, layer sum: {rms(shift_sim)/PS:.2f} ps")
print(f"Delay error rms, integral at kappa/10: {rms(shift_weak)/PS:.2f} ps")
print(f"Local D with this error, turning-point integral: "
      f"{D_local.min()/PSNM:.1f} to {D_local.max()/PSNM:.1f} ps/nm")
print(f"Linear period instead: D at short end {D_edges[0]/PSNM:.2f} ps/nm")
print(f"Linear period instead: D at long end {D_edges[1]/PSNM:.2f} ps/nm")
print(f"Thermo-optic coefficient (rough): {DN_DT:.1e} /K")
print(f"Bragg shift on heating: {(hot-CENTRE)/NM:.4f} nm/K")
print(f"Delay change at fixed wavelength: {-D*(hot-CENTRE)/PS:.2f} ps/K")
print(f"Waveguide dispersion (rough size): {D_WG:.0f} ps/(nm km)")
print(f"Its largest addition to D at a fixed reflection point: {extra_D:.3f} ps/nm")
print(f"Two-photon coefficient (rough): {TPA_CM_W*1e9:.1f} cm/GW")
print(f"Power {POWER_W*1e3:.0f} mW in mode area {AREA_CM2*1e8:.1f} um^2")
print(f"Two-photon loss at that power: {tpa_db:.4f} dB/cm")
print("OK")
```

Output:

```
Grating length: 1.0 cm
Chirp bandwidth: 10.0 nm
Group index: 4.0; phase index: 2.4
Centre wavelength: 1550 nm
Index contrast, peak to peak: 0.0030
End ramp length: 1.0 mm
Total delay span 2 n_g L/c: 266.9 ps
D from formula: 26.69 ps/nm
dtau/domega from formula: -34.04 ps^2
D if phase index were used: 16.01 ps/nm
Number of periods simulated: 30968
D from layer sum: 26.82 ps/nm
Fit window: 1547.0 to 1553.0 nm
Shift of D with half the samples: 0.0006 ps/nm
D from layer sum, reversed grating: -26.83 ps/nm
dtau/domega from layer sum: -34.21 ps^2
Second grating: n_g 3.0, 1.2 cm, 16 nm
Second grating D, formula: 15.01 ps/nm
Second grating D, layer sum: 15.07 ps/nm
Period at short end: 321.18 nm
Period at long end: 324.66 nm
Period change, exact: 3.472 nm
Period change, n_g*chirp/(2n^2): 3.472 nm
Period change, naive chirp/(2n): 2.083 nm
Coupling coefficient kappa: 38.7 /cm
Detuning slope: 1046 /cm^2
Turning point before Bragg point, w: 0.370 mm
D from turning-point delay: 26.83 ps/nm
Layer sum minus turning-point delay, rms: 0.026 ps
Transmitted fraction, formula: 1.11 %
Transmitted fraction, layer sum: 1.11 %
Delay ripple, smoothed ends, rms: 0.11 ps
Delay ripple, abrupt ends, rms: 7.04 ps
Waveguide loss (rough): 2.0 dB/cm
Spectral tilt from loss, formula: -0.400 dB/nm
Spectral tilt from loss, layer sum: -0.402 dB/nm
Bragg error amplitude: 0.10 nm, period 5.0 mm
Delay error rms, reflection-point picture: 1.77 ps
Delay error rms, turning-point integral: 2.06 ps
Delay error rms, layer sum: 2.05 ps
Delay error rms, integral at kappa/10: 1.78 ps
Local D with this error, turning-point integral: 23.4 to 31.7 ps/nm
Linear period instead: D at short end 26.57 ps/nm
Linear period instead: D at long end 26.80 ps/nm
Thermo-optic coefficient (rough): 2.0e-04 /K
Bragg shift on heating: 0.0775 nm/K
Delay change at fixed wavelength: -2.07 ps/K
Waveguide dispersion (rough size): 2000 ps/(nm km)
Its largest addition to D at a fixed reflection point: 0.040 ps/nm
Two-photon coefficient (rough): 0.5 cm/GW
Power 1 mW in mode area 0.1 um^2
Two-photon loss at that power: 0.0022 dB/cm
OK
```
